# A Linear Scalar-Auxiliary-Variable Scheme for Polarization Gradient Flow: test program

```python
"""
Result under test: the first-order scalar-auxiliary-variable (SAV) scheme for
polarization gradient flow lowers a modified energy H at any time step and
needs only two linear solves per step with one constant-coefficient operator.

Reduced variables: p = P/Ps, time in tau = 1/(Gamma*alpha), length in nm,
energy density in alpha*Ps^2, field e = E/(alpha*Ps).
True energy     F = int[(p^2-1)^2/4 + ell2*|grad p|^2/2 - e*p] + (p, D p)/2
Quadratic part  Q = S - ell2*laplacian + D,   D = depolarization operator
Nonlinear part  E1 = int (p^2-1-S)^2/4,  R = sqrt(E1+C),  b = (dE1/dp)/R
Modified energy H = (p,Q p)/2 - (e,p) + r^2 - C - constant; H = F if r = R(p).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft2, irfft2
from scipy.integrate import solve_ivp
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import spsolve

# Rough material parameters in the regime of lithium tantalate (SI units)
ALPHA = 1.25e9        # J m/C^2
PS = 0.50             # C/m^2
GRAD = 2.5e-10        # J m^3/C^2, chosen so that the grid resolves a wall
EPS_X, EPS_B = 50.0, 5.0   # transverse and background axial permittivity
GAMMA = 800.0         # C^2/(J m s)
FIELD = 2.0e7         # V/m
S = 0.5               # part of the quadratic energy moved into Q
C_DENSITY = 1.0       # C divided by the cell area

ELL2 = GRAD / ALPHA * 1e18                 # nm^2
XI = np.sqrt(2 * ELL2)                     # wall half-width, nm
HAT_X = ALPHA * const.epsilon_0 * EPS_X
HAT_B = ALPHA * const.epsilon_0 * EPS_B
E_RED = FIELD / (ALPHA * PS)
TAU_PS = 1e12 / (GAMMA * ALPHA)
EV_NM3 = ALPHA * PS**2 * 1e-27 / const.e   # reduced energy density in eV/nm^3
MV_CM = ALPHA * PS / 1e8                   # reduced field in MV/cm
UC_CM2 = PS * 100                          # reduced polarization in uC/cm2


def depolarization_symbol(kx, kz):
    bottom = HAT_X * kx**2 + HAT_B * kz**2
    return kz**2 / np.where(bottom == 0, 1.0, bottom)


def quadratic_symbol(kx, kz):
    return S + ELL2 * (kx**2 + kz**2) + depolarization_symbol(kx, kz)


class Cell:
    """Square periodic cell, first axis x, second axis z (polar axis)."""

    def __init__(self, n, length, field):
        self.n, self.length, self.e = n, length, field
        self.h = length / n
        self.area = length**2
        self.C = C_DENSITY * self.area
        kx = 2 * np.pi * np.fft.fftfreq(n, self.h)[:, None]
        kz = 2 * np.pi * np.fft.rfftfreq(n, self.h)[None, :]
        self.dep = depolarization_symbol(kx, kz)
        self.quad = quadratic_symbol(kx, kz)
        self.solves = 0
        x = np.arange(n) * self.h
        self.x, self.z = np.meshgrid(x, x, indexing="ij")

    def inner(self, u, v):
        return self.h**2 * np.sum(u * v)

    def apply(self, symbol, u):
        return irfft2(symbol * rfft2(u), s=u.shape)

    def solve(self, dt, u):
        self.solves += 1
        return irfft2(rfft2(u) / (1 + dt * self.quad), s=u.shape)

    def true_energy(self, p):
        local = self.h**2 * np.sum((p**2 - 1)**2 / 4 - self.e * p)
        return local + self.inner(p, self.apply(self.quad - S, p)) / 2

    def true_gradient(self, p):
        return p**3 - p - self.e + self.apply(self.quad - S, p)

    def nonlinear_energy(self, p):
        return self.h**2 * np.sum((p**2 - 1 - S)**2) / 4

    def root(self, p):
        return np.sqrt(self.nonlinear_energy(p) + self.C)

    def b(self, p):
        return p * (p**2 - 1 - S) / self.root(p)

    def shift(self):
        return self.C + self.area * (2 * S + S**2) / 4

    def modified_energy(self, p, r):
        quad = self.inner(p, self.apply(self.quad, p)) / 2
        return quad - self.h**2 * np.sum(self.e * p) + r**2 - self.shift()

    def step(self, p, r, dt):
        b = self.b(p)
        q = self.solve(dt, self.apply(self.quad, p) + r * b - self.e)
        w = self.solve(dt, b)
        b_delta = -dt * self.inner(b, q) / (1 + dt * self.inner(b, w) / 2)
        return p - dt * q - dt * b_delta * w / 2, r + b_delta / 2


rng = np.random.default_rng(7)
small = Cell(16, 8.0, E_RED)

# --- Depolarization energy against a finite-difference Poisson solution ---
poisson_errors = []
for n in (32, 64):
    c = Cell(n, 16.0, 0.0)
    k = 2 * np.pi / c.length
    p = np.sin(k * (c.x + c.z)) + 0.5 * np.cos(k * (2 * c.x - c.z))
    second = diags([1, 1, -2, 1, 1], [-(n - 1), -1, 0, 1, n - 1],
                   shape=(n, n)) / c.h**2
    one = identity(n)
    matrix = lil_matrix(HAT_X * kron(second, one) + HAT_B * kron(one, second))
    matrix[0, 0] += 1.0        # fixes the free constant of the potential
    charge = (np.roll(p, -1, 1) - np.roll(p, 1, 1)) / (2 * c.h)
    phi = spsolve(matrix.tocsc(), charge.ravel()).reshape(n, n)
    gx = (np.roll(phi, -1, 0) - phi) / c.h
    gz = (np.roll(phi, -1, 1) - phi) / c.h
    field_energy = c.h**2 * np.sum(HAT_X * gx**2 + HAT_B * gz**2) / 2
    formula = c.inner(p, c.apply(c.dep, p)) / 2
    poisson_errors.append(abs(field_energy / formula - 1))
assert poisson_errors[1] < 0.02
assert 3.5 < poisson_errors[0] / poisson_errors[1] < 4.5

# --- Wall profile tanh(x/XI) satisfies the static wall equation ---
line = np.linspace(-4, 4, 4001)
wall = np.tanh(line / XI)
curvature = np.diff(wall, 2) / (line[1] - line[0])**2
assert np.max(np.abs(ELL2 * curvature - (wall**3 - wall)[1:-1])) < 1e-4

# --- Variational derivatives and the splitting of the energy ---
p = rng.normal(size=(16, 16))
v = rng.normal(size=(16, 16))
d = 1e-5
slope = (small.true_energy(p + d * v) - small.true_energy(p - d * v)) / (2 * d)
assert abs(slope - small.inner(small.true_gradient(p), v)) < 1e-5 * small.area
slope = (small.root(p + d * v) - small.root(p - d * v)) / (2 * d)
assert abs(slope - small.inner(small.b(p), v) / 2) < 1e-6 * small.area
gap = small.modified_energy(p, small.root(p)) - small.true_energy(p)
assert abs(gap) < 1e-10 * abs(small.true_energy(p))

# --- Two-solve step against a dense solution of the coupled equations ---
tiny = Cell(6, 3.0, E_RED)
n2 = tiny.n**2
xs, zs = tiny.x.ravel(), tiny.z.ravel()
dense = np.zeros((n2, n2))
for i in range(-3, 3):
    for j in range(-3, 3):
        kx, kz = 2 * np.pi * i / tiny.length, 2 * np.pi * j / tiny.length
        phase = kx * (xs[:, None] - xs) + kz * (zs[:, None] - zs)
        dense += quadratic_symbol(kx, kz) * np.cos(phase) / n2
dense_error = 0.0
for dt in (0.01, 1.0, 50.0):
    p, r = rng.normal(size=(6, 6)), 2.3
    bv = tiny.b(p).ravel()
    big = np.zeros((2 * n2 + 1, 2 * n2 + 1))
    rhs = np.zeros(2 * n2 + 1)
    big[:n2, :n2] = np.eye(n2)
    big[:n2, n2:2 * n2] = dt * np.eye(n2)
    rhs[:n2] = p.ravel()
    big[n2:2 * n2, :n2] = -dense
    big[n2:2 * n2, n2:2 * n2] = np.eye(n2)
    big[n2:2 * n2, -1] = -bv
    rhs[n2:2 * n2] = -tiny.e
    big[-1, :n2] = -tiny.h**2 * bv / 2
    big[-1, -1] = 1.0
    rhs[-1] = r - tiny.h**2 * np.dot(bv, p.ravel()) / 2
    answer = np.linalg.solve(big, rhs)
    p1, r1 = tiny.step(p, r, dt)
    dense_error = max(dense_error, abs(r1 - answer[-1]),
                      np.max(np.abs(p1.ravel() - answer[:n2])))
assert dense_error < 1e-9

# --- Dissipation identity from arbitrary p and r, over nine decades of dt ---
identity_error = 0.0
for dt in (1e-3, 1.0, 1e3, 1e6):
    for r in (-5.0, 0.0, 12.0):
        p = 2 * rng.normal(size=(16, 16))
        b = small.b(p)
        p1, r1 = small.step(p, r, dt)
        mu = small.apply(small.quad, p1) + r1 * b - small.e
        h0, h1 = small.modified_energy(p, r), small.modified_energy(p1, r1)
        delta = p1 - p
        loss = (dt * small.inner(mu, mu) + (r1 - r)**2
                + small.inner(delta, small.apply(small.quad, delta)) / 2)
        identity_error = max(identity_error,
                             abs(h1 - h0 + loss) / (abs(h0) + abs(h1)))
        assert h1 < h0
assert identity_error < 1e-9

# --- First-order accuracy against an adaptive Runge-Kutta solution ---
k = 2 * np.pi / small.length
start = 0.5 * np.sin(k * small.x + 0.4 * np.sin(k * small.z)) + 0.1
T_ORDER = 2.0
reference = solve_ivp(
    lambda t, y: -small.true_gradient(y.reshape(16, 16)).ravel(),
    (0, T_ORDER), start.ravel(), method="RK45", rtol=1e-9, atol=1e-11)
assert reference.success
exact = reference.y[:, -1].reshape(16, 16)
order_steps = (0.01, 0.005, 0.0025)
p_errors, r_errors = [], []
for dt in order_steps:
    p, r = start.copy(), small.root(start)
    for _ in range(round(T_ORDER / dt)):
        p, r = small.step(p, r, dt)
    p_errors.append(np.max(np.abs(p - exact)))
    r_errors.append(abs(r - small.root(p)))
order_p = np.log2(p_errors[1] / p_errors[2])
order_r = np.log2(r_errors[1] / r_errors[2])
assert 0.9 < order_p < 1.1 and 0.9 < order_r < 1.1

# --- The true energy can rise while the modified energy falls ---
uniform = Cell(4, 2.0, 0.0)
rise_p0, rise_dt = np.full((4, 4), 1.1), 100.0
rise_r0 = uniform.root(rise_p0)
rise_p1, rise_r1 = uniform.step(rise_p0, rise_r0, rise_dt)
rise_F = [uniform.true_energy(q) / uniform.area for q in (rise_p0, rise_p1)]
rise_H = [uniform.modified_energy(q, r) / uniform.area
          for q, r in ((rise_p0, rise_r0), (rise_p1, rise_r1))]
assert rise_F[1] > rise_F[0] and rise_H[1] < rise_H[0]

# --- A large step can settle at a false equilibrium ---
false_dt = 5.0
p = np.full((4, 4), 1.1)
r = uniform.root(p)
for _ in range(5000):
    p, r = uniform.step(p, r, false_dt)
false_zeta = r / uniform.root(p)
false_p = abs(p[0, 0])
residual = uniform.apply(uniform.quad, p) + r * uniform.b(p)
assert np.max(np.abs(residual)) < 1e-8
assert false_p > 0.5 and abs(false_p - 1) > 1e-3
assert abs(false_p**2 - (1 + S - S / false_zeta)) < 1e-6

# --- Step limit of explicit Euler near a single domain ---
free = Cell(64, 16.0, 0.0)
stiffness = free.quad - S + 2
peak = np.unravel_index(np.argmax(stiffness), stiffness.shape)
spectrum = np.zeros(stiffness.shape, dtype=complex)
spectrum[peak] = 1.0
mode = irfft2(spectrum, s=(64, 64))
p = 1 + 1e-4 * mode / np.max(np.abs(mode))
euler_limit = 2 / stiffness[peak]
for factor, rises in ((0.98, False), (1.02, True)):
    p1 = p - factor * euler_limit * free.true_gradient(p)
    assert (free.true_energy(p1) > free.true_energy(p)) == rises

# --- Worked example: two wavy 180-degree walls in an applied field ---
main = Cell(64, 16.0, E_RED)
k = 2 * np.pi / main.length
WAVE = 0.2
begin = np.tanh(np.sin(k * main.x + WAVE * np.sin(k * main.z)) / (k * XI))
T_PS = 40.0


def run(dt_ps):
    dt = dt_ps / TAU_PS
    p, r = begin.copy(), main.root(begin)
    h_old, f_old = main.modified_energy(p, r), main.true_energy(p)
    bound = h_old + main.shift() + main.e**2 * main.area / S
    increases, count, before = 0, round(T_PS / dt_ps), main.solves
    for _ in range(count):
        p, r = main.step(p, r, dt)
        h_new, f_new = main.modified_energy(p, r), main.true_energy(p)
        assert h_new <= h_old + 1e-10 * main.area
        assert S * main.inner(p, p) / 4 <= bound
        increases += f_new > f_old + 1e-10 * main.area
        h_old, f_old = h_new, f_new
    return dict(p=p, F=f_old, H=h_old, zeta=r / main.root(p), up=increases,
                steps=count, solves=(main.solves - before) / count)


runs = {dt: run(dt) for dt in (0.0125, 0.05, 0.5, 5.0)}
fine = runs[0.0125]
assert abs(fine["F"] - fine["H"]) < abs(runs[0.05]["F"] - runs[0.05]["H"])


def peak_field(p):
    return np.max(np.abs(main.e - main.apply(main.dep, p))) * MV_CM


# --- Sizes of neglected effects, from rough typical inputs ---
Q_STRICTION, STIFFNESS = 0.02, 2.5e11      # m^4/C^2, Pa
LATTICE_NM, SOFT_THZ = 0.5, 6.0
HEAT_CAPACITY, BREAKDOWN, TEMPERATURE = 3e6, 1.0, 300.0  # J/(m^3 K), MV/cm, K
well = ALPHA * PS**2 / 4
elastic_ratio = STIFFNESS * (Q_STRICTION * PS**2)**2 / 2 / well
noise_ratio = const.k * TEMPERATURE / (well * (XI * 1e-9)**3)
F0 = main.true_energy(begin)
heating = (F0 - fine["F"]) / main.area * ALPHA * PS**2 / HEAT_CAPACITY
trial = np.linspace(0, 1, 100001)
coercive = np.max(trial - trial**3) * MV_CM

print(f"alpha {ALPHA:.3e} J m/C2, G {GRAD:.2e} J m3/C2")
print(f"Ps {UC_CM2:.1f} uC/cm2, Gamma {GAMMA:.0f} C2/(J m s)")
print(f"relative permittivities: x {EPS_X:.0f}, axial background {EPS_B:.0f}")
print(f"applied field {FIELD/1e8:.2f} MV/cm, reduced e {E_RED:.4f}")
print(f"uniform-switching field {coercive:.3f} MV/cm")
print(f"tau {TAU_PS:.3f} ps, ell^2 {ELL2:.3f} nm2, xi {XI:.3f} nm")
print(f"energy density unit {EV_NM3:.4f} eV/nm3")
print(f"S {S:.2f}, C per area {C_DENSITY:.2f} (reduced)")
print(f"cell {main.length:.0f} nm, grid {main.n}x{main.n}, h {main.h:.3f} nm")
print(f"initial phase wave {WAVE:.2f} rad, duration {T_PS:.0f} ps")
print(f"Poisson check, relative errors n=32, 64: "
      f"{poisson_errors[0]:.2e}, {poisson_errors[1]:.2e}")
print(f"largest difference from dense solve {dense_error:.1e}")
print(f"largest relative identity error {identity_error:.1e}")
for dt, pe, re in zip(order_steps, p_errors, r_errors):
    print(f"order test dt/tau {dt:.4f}: p error {pe:.3e}, r-R {re:.3e}")
print(f"observed orders: p {order_p:.3f}, r-R {order_r:.3f}")
print(f"explicit Euler limit {euler_limit*TAU_PS:.4f} ps")
print(f"one uniform step, dt {rise_dt*TAU_PS:.0f} ps, E=0:")
print(f"  P {rise_p0[0,0]*UC_CM2:.2f} -> {rise_p1[0,0]*UC_CM2:.2f} uC/cm2")
print(f"  true F {rise_F[0]*EV_NM3:.4f} -> {rise_F[1]*EV_NM3:.4f} eV/nm3")
print(f"  modified H {rise_H[0]*EV_NM3:.4f} -> {rise_H[1]*EV_NM3:.4f} eV/nm3")
print(f"false equilibrium, dt {false_dt*TAU_PS:.0f} ps, E=0: "
      f"|P| {false_p*UC_CM2:.3f} uC/cm2, zeta {false_zeta:.5f}")
print(f"initial true energy {F0*EV_NM3:.4f} eV/nm")
for dt, out in runs.items():
    print(f"dt {dt:.4f} ps: {out['steps']} steps, "
          f"{out['solves']:.0f} solves/step, F rose in {out['up']}")
    print(f"  F {out['F']*EV_NM3:.4f}, H {out['H']*EV_NM3:.4f} eV/nm, "
          f"zeta {out['zeta']:.6f}")
    print(f"  mean P {np.mean(out['p'])*UC_CM2:.4f} uC/cm2")
print(f"peak axial field: start {peak_field(begin):.3f}, "
      f"end {peak_field(fine['p']):.3f} MV/cm")
print(f"rough breakdown field {BREAKDOWN:.1f} MV/cm")
print(f"rough electrostriction {Q_STRICTION:.2f} m4/C2, "
      f"stiffness {STIFFNESS/1e9:.0f} GPa")
print(f"elastic energy / well depth {elastic_ratio:.4f}")
print(f"kT / (well depth * xi^3) at {TEMPERATURE:.0f} K: {noise_ratio:.3f}")
print(f"xi / rough lattice spacing {LATTICE_NM:.1f} nm: {XI/LATTICE_NM:.2f}")
print(f"soft-mode period / tau at rough {SOFT_THZ:.0f} THz: "
      f"{1/SOFT_THZ/TAU_PS:.3f}")
print(f"self-heating {heating:.3f} K at rough {HEAT_CAPACITY/1e6:.0f} J/(cm3 K)")
print("no test failed")
```

Output:

```
alpha 1.250e+09 J m/C2, G 2.50e-10 J m3/C2
Ps 50.0 uC/cm2, Gamma 800 C2/(J m s)
relative permittivities: x 50, axial background 5
applied field 0.20 MV/cm, reduced e 0.0320
uniform-switching field 2.406 MV/cm
tau 1.000 ps, ell^2 0.200 nm2, xi 0.632 nm
energy density unit 1.9505 eV/nm3
S 0.50, C per area 1.00 (reduced)
cell 16 nm, grid 64x64, h 0.250 nm
initial phase wave 0.20 rad, duration 40 ps
Poisson check, relative errors n=32, 64: 9.02e-03, 2.26e-03
largest difference from dense solve 1.8e-15
largest relative identity error 4.7e-16
order test dt/tau 0.0100: p error 4.064e-03, r-R 9.897e-04
order test dt/tau 0.0050: p error 2.031e-03, r-R 4.971e-04
order test dt/tau 0.0025: p error 1.016e-03, r-R 2.491e-04
observed orders: p 1.000, r-R 0.997
explicit Euler limit 0.0299 ps
one uniform step, dt 100 ps, E=0:
  P 55.00 -> 34.37 uC/cm2
  true F 0.0215 -> 0.1357 eV/nm3
  modified H 0.0215 -> -0.0731 eV/nm3
false equilibrium, dt 5 ps, E=0: |P| 47.814 uC/cm2, zeta 0.85393
initial true energy 33.4835 eV/nm
dt 0.0125 ps: 3200 steps, 2 solves/step, F rose in 0
  F 21.4063, H 21.4495 eV/nm, zeta 1.000038
  mean P 15.6680 uC/cm2
dt 0.0500 ps: 800 steps, 2 solves/step, F rose in 0
  F 21.5605, H 21.7213 eV/nm, zeta 1.000143
  mean P 15.1887 uC/cm2
dt 0.5000 ps: 80 steps, 2 solves/step, F rose in 0
  F 22.8474, H 23.6212 eV/nm, zeta 1.000687
  mean P 11.1892 uC/cm2
dt 5.0000 ps: 8 steps, 2 solves/step, F rose in 4
  F 27.6340, H -90.4145 eV/nm, zeta 0.891579
  mean P 1.4020 uC/cm2
peak axial field: start 3.087, end 0.200 MV/cm
rough breakdown field 1.0 MV/cm
rough electrostriction 0.02 m4/C2, stiffness 250 GPa
elastic energy / well depth 0.0400
kT / (well depth * xi^3) at 300 K: 0.210
xi / rough lattice spacing 0.5 nm: 1.26
soft-mode period / tau at rough 6 THz: 0.167
self-heating 2.519 K at rough 3 J/(cm3 K)
no test failed
```
